## Appendix: Void density and void size after a nucleation burst in cooling silicon

**Conventions and premises.** A crystal cools at the constant rate $q=-dT/dt>0$. It holds $C_V$ excess vacancies per unit volume before any void has formed, and $C(t)$ later; both count free and trapped vacancies. The atomic number density is $\rho$, and each vacancy that joins a void adds the volume $1/\rho$. A fraction $f$ of the vacancies is free and moves with diffusivity $D_1$. The remainder sits on immobile traps and exchanges rapidly with the free population, so that $f$ stays constant while vacancies are consumed. A crystal without traps has $f=1$. Voids are spheres, far apart compared with their radii, and $k$ is the Boltzmann constant.

The chain leads to the void density $N$ and the final void radius $R_f$ as functions of $q$ and $C_V$. It ends with a model of nitrogen-doped silicon in which trapping lowers the nucleation temperature $T_n$.

### Problem 1. Growth of one void

A void of radius $R$ absorbs every free vacancy that reaches its surface. Take the diffusion field as quasi-steady and the vacancy concentration at the surface as zero. Find $R(t)$ for a void born at time $t'$ with negligible initial radius, while $C$ stays at $C_V$.

**Solution.** Trapped vacancies carry no flux, so the free concentration $c(r)$ obeys Laplace's equation outside the void. With $c(R)=0$ and $c\to fC_V$ far away,

$$c(r)=fC_V\left(1-\frac{R}{r}\right).$$

The gradient at the surface is $fC_V/R$. The number of vacancies absorbed per unit time is therefore

$$4\pi R^2 D_1\,\frac{fC_V}{R}=4\pi R\,D_V C_V,\qquad D_V\equiv fD_1 .$$

The effective diffusivity $D_V$ refers to the total vacancy concentration. The void volume grows by $1/\rho$ per absorbed vacancy, which gives

$$4\pi R^2\frac{dR}{dt}=\frac{4\pi R D_V C_V}{\rho}\quad\Longrightarrow\quad R\,\frac{dR}{dt}=\frac{D_V C_V}{\rho}.$$

Integration from $t'$ yields

$$R^2(t,t')=\frac{2D_V C_V}{\rho}\,(t-t').$$

Trapping slows the growth through the factor $f$ in $D_V$.

### Problem 2. How steeply the nucleation rate depends on temperature and concentration

Let voids nucleate at the rate $J=A\exp(-g)$ per unit volume and time, where $g=W^*/kT$ is the reduced barrier and $A$ is constant. The surface energy per area $\gamma$ is constant too. The equilibrium concentration of free vacancies is $C_e(T)\propto\exp(-E_f/kT)$, with formation energy $E_f$. Find the barrier $W^*$ and the two sensitivities

$$m=\frac{\partial\ln J}{\partial\ln C},\qquad E^*=-kT^2\,\frac{\partial\ln J}{\partial T}.$$

**Solution.** Write $L=\ln(fC/C_e)$ for the logarithm of the supersaturation, with $L>0$. Each vacancy transferred into a void releases the free energy $kTL$, and the void surface costs $\gamma$ per area. The work to form a void of radius $r$ is

$$W(r)=4\pi\gamma r^2-\frac{4\pi}{3}\rho\,r^3\,kTL .$$

Setting $dW/dr=0$ gives the critical radius, and inserting it gives the barrier:

$$r^*=\frac{2\gamma}{\rho kTL},\qquad W^*=\frac{16\pi\gamma^3}{3\rho^2(kTL)^2}.$$

Thus $g\propto T^{-3}L^{-2}$. At fixed temperature $\partial L/\partial\ln C=1$, so

$$m=-\frac{\partial g}{\partial\ln C}=\frac{2g}{L}.$$

This equals $\tfrac{4\pi}{3}\rho r^{*3}$, the number of vacancies in the critical void.

At fixed $C$, the equilibrium concentration contributes $\partial L/\partial T=-E_f/kT^2$. Hence

$$\frac{\partial g}{\partial T}=-\frac{3g}{T}+\frac{2g}{L}\,\frac{E_f}{kT^2},$$

and, since $\partial\ln J/\partial T=-\partial g/\partial T$,

$$E^*=mE_f-3gkT .$$

A positive $E^*$ means that the nucleation rate rises on cooling. The formation energy enters multiplied by the number of vacancies in the critical void.

### Problem 3. The equation of the burst

Cooling raises the nucleation rate, while the growing voids deplete the vacancies and lower it. Let $t=0$ be the moment at which the temperature is $T_n$, and let $J_0$ be the rate that would hold there without depletion. Evaluate $D_V$, $m$ and $E^*$ at $T_n$ and keep them constant during the burst. Linearise $\ln J$ in the temperature difference from $T_n$. Reduce the burst, to leading order for large $m$, to an equation without parameters.

**Solution.** Because $T=T_n-qt$, the undepleted rate grows as $J_0e^{t/\tau}$ with

$$\frac1\tau=\frac{qE^*}{kT_n^2}.$$

Let $\varphi=1-C/C_V$ be the depleted fraction. With the dependence $J\propto C^m$,

$$J=J_0\,e^{t/\tau}(1-\varphi)^m .$$

Set $u=m\varphi$. As $m\to\infty$ at fixed $u$, the last factor becomes $(1-u/m)^m\to e^{-u}$. The depletion that matters is then of order $1/m$, and to leading order the growth law of Problem 1 applies with $C=C_V$.

The missing vacancies are in the voids:

$$C_V\varphi(t)=\frac{4\pi\rho}{3}\int_{-\infty}^{t}J(t')\left[\frac{2D_VC_V}{\rho}(t-t')\right]^{3/2}dt'.$$

Measure time as $s=t/\tau$ and multiply by $m/C_V$. The result is

$$u(s)=K\int_{-\infty}^{s}e^{s'-u(s')}(s-s')^{3/2}\,ds',\qquad K=\frac{4\pi\rho m}{3C_V}\,J_0\tau\left(\frac{2D_VC_V\tau}{\rho}\right)^{3/2}.$$

So far the origin of time is free. Choosing it such that $K=1$ defines $T_n$ and leaves

$$u(s)=\int_{-\infty}^{s}e^{s'-u(s')}(s-s')^{3/2}\,ds'.$$

The condition $K=1$ can be solved for the undepleted rate at $T_n$:

$$J_0\tau=\frac{3}{8\sqrt2\,\pi\,m}\,(D_V\tau)^{-3/2}\left(\frac{C_V}{\rho}\right)^{-1/2}.$$

The number of voids per volume is the time integral of $J$,

$$N=J_0\tau\,\mathcal I,\qquad \mathcal I=\int_{-\infty}^{\infty}e^{s-u(s)}\,ds .$$

The integral $\mathcal I$ is a pure number, because the equation for $u$ contains no parameter.

### Problem 4. Bounds on the pure number

Show that $\mathcal I$ is finite and enclose it between two computable values.

**Solution.** The right side of the equation for $u$ decreases when $u$ is increased under the integral. This monotonic property turns successive insertions into bounds.

The integrand is positive, so $u\ge0$. Inserting $0$ for $u$ on the right gives an upper bound:

$$u(s)\le u_1(s)=\int_0^\infty y^{3/2}e^{s-y}\,dy=\Gamma(5/2)\,e^s .$$

Inserting this upper bound gives a lower bound:

$$u(s)\ge u_2(s)=\int_0^\infty y^{3/2}\exp\left[s-y-\Gamma(5/2)\,e^{s-y}\right]dy .$$

A larger $u$ means fewer voids, hence

$$\int_{-\infty}^{\infty}e^{s-u_1(s)}ds\;\le\;\mathcal I\;\le\;\int_{-\infty}^{\infty}e^{s-u_2(s)}ds .$$

The left integral follows with the substitution $z=e^s$:

$$\int_0^\infty e^{-\Gamma(5/2)z}\,dz=\frac{1}{\Gamma(5/2)} .$$

The right integral converges. For $s\to-\infty$ the factor $e^s$ suffices. For $s>0$, the voids born before $s=0$ alone contribute at least a positive constant times $s^{3/2}$ to $u_2$, and this power outgrows $s$ in the exponent. Thus $\mathcal I$ is finite: depletion ends the burst even though the temperature continues to fall.

Numerical integration gives the enclosure

0.752 $\le\mathcal I\le$ 1.27.

The lower value has a direct reading. It is also obtained if nucleation proceeds undepleted and stops abruptly when $u_1=1$, for then $\mathcal I=e^s$ with $\Gamma(5/2)e^s=1$.

### Problem 5. The scaling laws

Combine the results into $N$ and $R_f$. Assume that after the burst all vacancies, including those released from traps, end in the existing voids and that no void is lost. For $R_f$, take the radius of a void that has the mean volume.

**Solution.** Insert $1/\tau=qE^*/kT_n^2$ into $N=J_0\tau\,\mathcal I$:

$$N=\frac{3\,\mathcal I}{8\sqrt2\,\pi\,m}\left(\frac{qE^*}{D_VkT_n^2}\right)^{3/2}\left(\frac{C_V}{\rho}\right)^{-1/2}.$$

The bracket with the power $3/2$ contains an inverse area, so $N$ is an inverse volume. The other factors have no dimension.

Conservation of vacancies reads

$$\frac{4\pi}{3}R_f^3\rho N=C_V .$$

Solving for the radius and inserting $N$ gives

$$R_f=\sqrt2\left(\frac{m}{\mathcal I}\right)^{1/3}\left(\frac{D_VkT_n^2}{qE^*}\,\frac{C_V}{\rho}\right)^{1/2}.$$

At fixed $T_n$, $D_V$, $E^*$ and $m$, therefore,

$$N\propto q^{3/2}C_V^{-1/2},\qquad R_f\propto\left(\frac{C_V}{q}\right)^{1/2}.$$

The exponents have a simple origin. A burst lasts for a time of order $\tau\propto1/q$, and a void grows in that time to a radius proportional to $(D_VC_V\tau/\rho)^{1/2}$. The depleted fraction needed to stop the burst is of order $1/m$. Hence the number of voids is of order $C_V/(m\rho)$ divided by the cube of that radius. More vacancies make each void grow faster, so fewer voids suffice to end nucleation.

### Problem 6. Nitrogen-doped silicon with a lowered nucleation temperature

Represent nitrogen in silicon by the immobile traps introduced at the start, and compare the doped crystal with one that has no traps. Find $T_n$, $N$ and $R_f$ for both at the cooling rate $q=$ 0.03 K/s. Then double the cooling rate of the doped crystal and compare the response with the scaling laws.

The following values are assumed parameters of the model, and the results belong to this model:

| Assumed parameter | Value |
|---|---|
| atomic density $\rho$ | 5 × 10²² cm⁻³ |
| total vacancy concentration $C_V$ | 10¹⁴ cm⁻³ |
| temperature $T_s$ at which $C_e=C_V$ | 1600 K |
| formation energy $E_f$ | 4 eV |
| surface energy $\gamma$ | 1 J/m² |
| nucleation prefactor $A$ | 10²⁴ cm⁻³ s⁻¹ |
| free diffusivity prefactor $D_0$ | 0.001 cm²/s |
| migration energy $E_m$ | 0.45 eV |
| free fraction $f$ with nitrogen | 0.1 |

The free diffusivity is $D_1=D_0\exp(-E_m/kT)$. The fraction $f$ is taken as independent of temperature, and $A$, $\gamma$ and $C_V$ are the same in both crystals.

**Solution.** The definition of $T_s$ fixes the supersaturation,

$$L(T)=\frac{E_f}{k}\left(\frac1T-\frac1{T_s}\right)+\ln f .$$

The nucleation temperature follows from equating the rate of Problem 2 with the rate required by $K=1$ in Problem 3:

$$A\,e^{-g(T_n)}=\frac{3}{8\sqrt2\,\pi\,m\,\tau}\,(D_V\tau)^{-3/2}\left(\frac{C_V}{\rho}\right)^{-1/2}.$$

Here $g$, $m$, $E^*$, $\tau$ and $D_V$ are all evaluated at $T_n$. Solving this equation numerically for each crystal gives:

| Quantity | Without traps | With nitrogen |
|---|---|---|
| $T_n$ (K) | 1381 | 1260 |
| reduced barrier $g$ | 45.8 | 41.8 |
| $m$ | 20.0 | 15.2 |
| $E^*$ (eV) | 63.5 | 47.1 |
| $D_V$ (cm²/s) | 2.28 × 10⁻⁵ | 1.59 × 10⁻⁶ |
| $\tau$ (s) | 86.3 | 96.9 |
| $N$, lower bound (cm⁻³) | 8.13 × 10⁵ | 4.90 × 10⁷ |
| $N$, upper bound (cm⁻³) | 1.37 × 10⁶ | 8.28 × 10⁷ |
| $R_f$, lower bound (nm) | 70.3 | 17.9 |
| $R_f$, upper bound (nm) | 83.7 | 21.4 |

The bounds on $N$ and $R_f$ come from the enclosure of $\mathcal I$. The smallest $N$ belongs to the largest $R_f$.

Two premises can be checked with these values. The number $m$ exceeds 10 in both crystals. The critical radius is 0.457 nm without traps and 0.417 nm with nitrogen, in each case less than a tenth of $(2D_VC_V\tau/\rho)^{1/2}$, the radius reached by a void in the time $\tau$.

**Effect of nitrogen.** Trapping reduces the free concentration, so the crystal must cool further before the barrier is low enough. The nucleation temperature falls by 121 K. The void density rises by the factor

$$\frac{N_{\rm doped}}{N_{\rm undoped}}=\left(\frac{D_{V,\rm undoped}}{D_{V,\rm doped}}\right)^{3/2}\left(\frac{\tau_{\rm undoped}}{\tau_{\rm doped}}\right)^{3/2}\frac{m_{\rm undoped}}{m_{\rm doped}} ,$$

which equals 60.2. The number $\mathcal I$ cancels from this ratio. The separate contributions are:

| Origin | Factor in $N$ |
|---|---|
| free fraction, $f^{-3/2}$ | 31.6 |
| free diffusivity at the lower $T_n$ | 1.72 |
| burst time $\tau$ | 0.841 |
| critical size $m$ | 1.31 |

The reduced free fraction gives the largest factor, and the colder, slower diffusion adds to it. Since both crystals contain the same number of vacancies, the radius changes by the inverse cube root of the density ratio, that is, by the factor 0.255. Nitrogen thus replaces fewer large voids by more numerous small ones.

**Effect of the cooling rate.** Solve the condition for $T_n$ again for the doped crystal at $2q$. The nucleation temperature falls by a further 4.99 K. The changes compare with the scaling laws at fixed $T_n$ as follows:

| Ratio on doubling $q$ | Full solution | Scaling law |
|---|---|---|
| $N(2q)/N(q)$ | 2.81 | $2^{3/2}=$ 2.83 |
| $R_f(2q)/R_f(q)$ | 0.709 | $2^{-1/2}=$ 0.707 |

The density ratio agrees with the scaling law to within 5 percent, although $T_n$, $D_V$, $E^*$ and $m$ were allowed to change. For the doped model crystal, faster cooling therefore acts in the same direction as trapping: it raises the void density and reduces the void size, with exponents close to $3/2$ and $-1/2$ over this doubling of the rate.